\section*{The linear E-by-e Jahn–Teller surface of tetrahedral vanadium tetrachloride}

\section{What dimensions and symmetry fix}

Vanadium tetrachloride has one 3d electron. In a tetrahedral field of four repelling ligands the two e orbitals lie below the three t$_2$ orbitals, so the electron has two states of equal energy to choose from. Suppose that a distortion of size $\rho$ raises one state and lowers the other linearly, each with a slope of magnitude $|F|$ (energy per length), and that the nuclear framework resists with a force constant $K$ (energy per length squared). The static problem contains neither $\hbar$ nor a mass. From $F$ and $K$ a single length and a single energy can be formed, apart from pure numbers:
\begin{equation}
\rho_0\propto\frac{|F|}{K},\qquad E_{\rm JT}\propto\frac{F^2}{K}.
\label{dim}
\end{equation}
Symmetry must supply the rest: which distortions split the pair linearly, and how the splitting depends on the direction of distortion. The answer is that one doubly degenerate vibration does so, equally in all directions of its plane, and that the number in front of $F^2/K$ is $1/2$.

\section{Assumptions and coordinates}

The molecule is treated under four assumptions.

(a) The electronic space is the pair $|\theta\rangle=3z^2-r^2$, $|\varepsilon\rangle=x^2-y^2$. Spin and the t$_2$ orbitals enter later as corrections.

(b) The origin of energy and of the coordinates is the tetrahedral geometry at which the totally symmetric force vanishes.

(c) The electronic splitting is kept to first order in the displacements. The energy common to both states is kept to second order.

(d) The t$_2$ vibrations have positive force constants, so that they rest at zero displacement.

Place V at the origin and the four Cl atoms at $R(s_x,s_y,s_z)/\sqrt3$, where $R$ is the bond length and the signs are $(+,+,+)$, $(+,-,-)$, $(-,+,-)$, $(-,-,+)$. Let each Cl atom move by
\begin{equation}
\mathbf u=\frac{Q_\theta}{\sqrt{24}}(-s_x,-s_y,2s_z)+\frac{Q_\varepsilon}{\sqrt8}(s_x,-s_y,0).
\label{u}
\end{equation}
The two vectors are orthogonal, since $-s_x^2+s_y^2=0$. Their squared lengths are $6/24=1/4$ and $2/8=1/4$, so
\begin{equation}
|\mathbf u|^2=\tfrac14(Q_\theta^2+Q_\varepsilon^2)=\tfrac14\rho^2,\qquad \sum_{\rm Cl}|\mathbf u|^2=\rho^2 .
\label{norm}
\end{equation}
Each Cl atom therefore moves by $\rho/2$. The pair $(Q_\theta,Q_\varepsilon)$ transforms like $(2z^2-x^2-y^2,\ \sqrt3(x^2-y^2))$, that is, like the two orbitals.

\section{Which vibrations couple}

\textbf{Lemma 1.} Within the e pair, the linear coupling to t$_2$ vibrations vanishes, the a$_1$ vibration shifts both states equally, and the splitting comes from the e vibration, of which the molecule has one. In that vibration V is at rest, and $K=m\omega^2$ with $m$ the mass of one Cl atom.

\textit{Proof.} The orbitals are real, so the coupling matrix is symmetric and its elements transform as the symmetric square of E. The character of this square is $[\chi(g)^2+\chi(g^2)]/2$. For the classes $(E,C_3,C_2,S_4,\sigma_d)$ of $T_d$, the characters of E are $(2,-1,2,0,0)$, which gives
\begin{equation}
(3,0,3,1,1)=(1,1,1,1,1)+(2,-1,2,0,0)=A_1+E .
\end{equation}
A linear term needs a coordinate of one of these species, which excludes t$_2$. The A$_1$ part is the unit matrix, a common shift.

The 15 Cartesian displacements have characters $(15,0,-1,-1,3)$. With class sizes $(1,8,3,6,6)$, the species E occurs $[15\cdot2+3\cdot(-1)\cdot2]/24=1$ time. Neither translations (T$_2$) nor rotations (T$_1$) contain E, so this is a vibration, and it must be the motion (\ref{u}). The displacement of V is a vector, of species T$_2$, and takes no part. By (\ref{norm}) the kinetic energy is $\frac12m(\dot Q_\theta^2+\dot Q_\varepsilon^2)$, hence $K=m\omega^2$. $\square$

Here $\omega$ is the frequency that the e vibration would have without the linear coupling.

\textbf{Lemma 2.} The linear coupling matrix in the basis $(\theta,\varepsilon)$ is
\begin{equation}
W=F\begin{pmatrix}-Q_\theta&Q_\varepsilon\\ Q_\varepsilon&Q_\theta\end{pmatrix}
=F(-Q_\theta\sigma_z+Q_\varepsilon\sigma_x),
\label{W}
\end{equation}
with one real constant $F$; $\sigma_z$ and $\sigma_x$ are Pauli matrices acting on the orbital pair.

\textit{Proof.} The operation $S_4$, $(x,y,z)\to(y,-x,-z)$, leaves $|\theta\rangle$ and $Q_\theta$ unchanged and reverses $|\varepsilon\rangle$ and $Q_\varepsilon$. Diagonal elements of $W$ are even under it and can contain $Q_\theta$ but not $Q_\varepsilon$; for the off-diagonal element the reverse holds. The trace of $W$ is invariant under the whole group, but no linear combination of $Q_\theta,Q_\varepsilon$ is invariant, so the trace is zero. This leaves $W=-FQ_\theta\sigma_z+cQ_\varepsilon\sigma_x$.

A threefold rotation turns the orbital pair and the coordinate pair by the same $2\times2$ rotation $\mathcal R$ through $\alpha=2\pi/3$. Invariance requires $W(\mathcal RQ)=\mathcal R\,W(Q)\,\mathcal R^{T}$. Take $Q=(1,0)$, so that $\mathcal RQ=(\cos\alpha,\sin\alpha)$. Multiplying out the matrices gives $\mathcal R\sigma_z\mathcal R^T=\cos2\alpha\,\sigma_z+\sin2\alpha\,\sigma_x$, and the condition becomes
\begin{equation}
-F\cos\alpha\,\sigma_z+c\sin\alpha\,\sigma_x=-F\cos2\alpha\,\sigma_z-F\sin2\alpha\,\sigma_x .
\end{equation}
For $\alpha=2\pi/3$ one has $\cos2\alpha=\cos\alpha$ and $\sin2\alpha=-\sin\alpha$. The first terms agree, and the second give $c=F$. $\square$

The statements of both lemmas about the coupling were tested on an explicit ligand field: four unit negative charges at $R=0.214$ nm act on a d electron spread over a shell of radius 0.070 nm. Differentiating its matrix along all 15 Cartesian displacements gave a splitting along the e vibration alone, in the form (\ref{W}), with $F=-2.6$ eV/nm. The magnitude depends strongly on the assumed shell radius ($-1.3$ eV/nm at 0.05 nm, $-4.1$ eV/nm at 0.09 nm); the sign is the same over this range. The negative sign has a plain meaning. For $Q_\theta>0$ the ligands move towards the $z$ axis and repel the orbital that points along it.

\section{The surface}

\textbf{Theorem.} Under assumptions (a)--(d), with $F\neq0$, the energies in the plane of the e vibration are
\begin{equation}
E_\pm(\rho)=\tfrac12K\rho^2\pm|F|\rho .
\label{E}
\end{equation}
The lower sheet is lowest on the circle $\rho_0=|F|/K$, and it lies there below the tetrahedral point by
\begin{equation}
E_{\rm JT}=\frac{F^2}{2K}.
\label{main}
\end{equation}

\textit{Proof.} Square (\ref{W}). Since $\sigma_z^2=\sigma_x^2=1$ and $\sigma_z\sigma_x+\sigma_x\sigma_z=0$, the cross terms cancel:
\begin{equation}
W^2=F^2(Q_\theta^2+Q_\varepsilon^2)\,1=F^2\rho^2\,1 .
\end{equation}
Each eigenvalue of $W$ is thus $+|F|\rho$ or $-|F|\rho$, and because the trace is zero there is one of each. The elastic energy $K\rho^2/2$ multiplies the unit matrix and is added to both, which gives (\ref{E}). Completing the square in the lower sheet,
\begin{align}
E_-&=\frac K2\left(\rho^2-\frac{2|F|}{K}\rho\right)
=\frac K2\left[\left(\rho-\frac{|F|}{K}\right)^2-\frac{F^2}{K^2}\right]\nonumber\\
&=\frac K2(\rho-\rho_0)^2-\frac{F^2}{2K}.
\label{square}
\end{align}
The first term is never negative and vanishes at $\rho=\rho_0$. Since $E_-(0)=0$, the depth is (\ref{main}). $\square$

\textit{The factor one half.} On the circle the electron gains $|F|\rho_0=F^2/K$ and the framework pays $K\rho_0^2/2=F^2/(2K)$. Half of the electronic gain is spent on the distortion.

\textit{Conventions.} Rescaling the coordinate, $Q=sQ'$, changes $F$ to $sF$ and $K$ to $s^2K$ and leaves (\ref{main}) as it is. The prefactor does change if the coupling is defined otherwise. If $F_{\rm s}=2|F|$ denotes the slope of the splitting between the sheets, the same depth reads $F_{\rm s}^2/(8K)$.

\textit{The tetrahedral point.} At $\rho=0$ the sheets meet in a cone. The lower one falls away with slope $-|F|$ in every direction of the plane, so the tetrahedron is not a minimum. The vertical gap on the circle is $2|F|\rho_0=2F^2/K=4E_{\rm JT}$.

\textit{The electronic state on the circle.} Write $Q_\theta=\rho\cos\varphi$, $Q_\varepsilon=\rho\sin\varphi$, and take $F>0$. The lower state is $(\cos\frac\varphi2,-\sin\frac\varphi2)$, because
\begin{align}
-\cos\varphi\cos\tfrac\varphi2-\sin\varphi\sin\tfrac\varphi2&=-\cos\tfrac\varphi2,\nonumber\\
\sin\varphi\cos\tfrac\varphi2-\cos\varphi\sin\tfrac\varphi2&=+\sin\tfrac\varphi2,
\end{align}
which is $-1$ times the state. One circuit, $\varphi\to\varphi+2\pi$, reverses its sign. As a test, the overlaps of neighbouring numerical states at 60 points around the circle were multiplied. The product does not depend on the signs chosen for the individual states, and it came out as $-0.921$. Its magnitude is $(\cos3^\circ)^{60}$, from the finite steps; its negative sign is the reversal.

\section{From the depth to an energy level}

The depth (\ref{main}) belongs to a surface on which the nuclei stand still. Moving nuclei have levels, and the lowering of the lowest one is a different quantity. Let $q=\sqrt{\hbar/(2m\omega)}$ be the root-mean-square zero-point displacement of each component. With $Q_i=q(a_i+a_i^\dagger)$ the Hamiltonian is
\begin{equation}
H=\hbar\omega(n_\theta+n_\varepsilon+1)+Fq\left[-\sigma_z(a_\theta+a_\theta^\dagger)+\sigma_x(a_\varepsilon+a_\varepsilon^\dagger)\right].
\end{equation}

\textbf{Proposition.} For $E_{\rm JT}\ll\hbar\omega$ the ground level remains a doublet to second order in $F$ and lies below $\hbar\omega$ by $2E_{\rm JT}$.

\textit{Proof.} The coupling changes the number of quanta by one, so its first-order effect on the state without quanta is zero. In second order each component creates one quantum, at a cost $\hbar\omega$, and removes it again:
\begin{equation}
\Delta E=-\frac{F^2q^2}{\hbar\omega}(\sigma_z^2+\sigma_x^2)=-\frac{2F^2}{\hbar\omega}\,\frac{\hbar}{2m\omega}=-\frac{F^2}{m\omega^2}=-\frac{F^2}{K}=-2E_{\rm JT}.
\end{equation}
The result multiplies the unit matrix, so the two electronic states move together. $\square$

Both components of the vibration contribute, although a static distortion can point in one direction at a time. Diagonalising $H$ with the coupling reduced to 0.03 of the value used below gave a ratio of lowering to depth of 1.999.

The opposite limit is $E_{\rm JT}\gg\hbar\omega$. By (\ref{square}) the radial motion about $\rho_0$ has the force constant $K$ and hence the zero-point energy $\hbar\omega/2$. Motion along the circle costs an energy of order $\hbar^2/(m\rho_0^2)=(\hbar\omega)^2/(2E_{\rm JT})$, which becomes negligible. The level then lies near $-E_{\rm JT}+\hbar\omega/2$, and its lowering from $\hbar\omega$ is
\begin{equation}
\hbar\omega-\left(-E_{\rm JT}+\tfrac12\hbar\omega\right)=E_{\rm JT}+\tfrac12\hbar\omega .
\label{deep}
\end{equation}
The ratio of lowering to depth tends to 1 only when the depth is many quanta.

\section{A worked example}

Take $K=190$ eV/nm$^2$, $|F|=2.0$ eV/nm, $R=0.214$ nm and $m=35.45$ u. Then
\begin{align}
\rho_0&=\frac{2.0}{190}=0.0105\ {\rm nm},\\
E_{\rm JT}&=\frac{(2.0)^2}{2\times190}=0.0105\ {\rm eV}\quad(85\ {\rm cm}^{-1}).
\end{align}
The equal digits are an accident of $|F|=2$ in these units. The electron gains $2.0\times0.01053=0.0211$ eV, the framework pays 0.0105 eV, and the vertical gap is 0.042 eV. A numerical minimisation over both coordinates, using the coupling matrices of the point-charge field rescaled to $|F|=2.0$ eV/nm, reproduced the radius and the depth.

Each Cl atom moves by $\rho_0/2=0.0053$ nm. To find the angles at $Q_\theta=\rho_0$, $Q_\varepsilon=0$, set $a=R/\sqrt3-\rho_0/\sqrt{24}=0.1214$ nm and $b=R/\sqrt3+2\rho_0/\sqrt{24}=0.1279$ nm. Two ligands on the same side along $z$ sit at $(a,a,b)$ and $(-a,-a,b)$, so
\begin{equation}
\cos\beta=\frac{b^2-2a^2}{b^2+2a^2}=-0.287,\qquad \beta=106.7^\circ .
\end{equation}
There are two such angles; the other four are $110.9^\circ$. At $Q_\theta=-\rho_0$ the two angles open to $112.3^\circ$ and the four close to $108.1^\circ$. In the linear model these two shapes, one elongated and one flattened, have the same energy.

The vibrational quantum is $\hbar\sqrt{K/m}=0.0150$ eV, so the depth is 0.70 of a quantum. The zero-point displacement per component, 0.0063 nm, is more than half of $\rho_0$. Diagonalisation places the ground doublet at $-0.0003$ eV, almost level with the tip of the cone. Its lowering is $0.0150+0.0003=0.0153$ eV, or 1.45 times the depth. Neither limit applies: $2E_{\rm JT}=0.021$ eV and (\ref{deep}) gives 0.018 eV, both too large. The next level lies 0.0080 eV higher, about half of the uncoupled quantum. For these parameters the distortion is dynamic, and a frozen shape with the angles above is not a description of the ground state.

\section{What the linear model leaves out}

\textit{Warping.} At second order, the threefold rotation also allows the term $G\rho^2(\cos2\varphi\,\sigma_z+\sin2\varphi\,\sigma_x)$. Adding it to (\ref{W}) and taking the length of the resulting vector in the $(\sigma_z,\sigma_x)$ plane gives
\begin{equation}
E_-=\tfrac12K\rho^2-\rho\sqrt{F^2+G^2\rho^2-2FG\rho\cos3\varphi}.
\end{equation}
Where $FG\cos3\varphi=\mp|FG|$, the root is $|F|\pm|G|\rho$ for small $\rho$. The energy is then $\frac12(K\mp2|G|)\rho^2-|F|\rho$, and the steps of (\ref{square}) give depths $F^2/[2(K\mp2|G|)]$. The circle thus breaks into three minima and three saddles, separated for $|G|\ll K$ by about $4|G|E_{\rm JT}/K$. The point-charge field, with its splitting kept beyond first order and rescaled to the chosen $|F|$, gives depths of 0.0108 and 0.0102 eV, a barrier near 0.0005 eV. Motion along the circle has the energy scale $\hbar^2/(2m\rho_0^2)=(\hbar\omega)^2/(4E_{\rm JT})=0.005$ eV, ten times larger, so a barrier of this size would not hold the molecule in one minimum. The barrier is a property of the point-charge field: it ranges from 0.0004 to 0.0009 eV for shell radii from 0.05 to 0.12 nm, and the ratio $G/F$ of the real molecule need not be that of point charges. Cubic terms in the elastic energy warp the circle in the same threefold way; they are not sized here.

\textit{Spin-orbit coupling.} The angular momentum has no matrix elements within the e pair, so $\zeta\,\mathbf L\cdot\mathbf S$ acts through the t$_2$ orbitals, an energy $\Delta$ above. On $|\theta\uparrow\rangle$, which has $m_l=0$, it gives $\frac12\zeta\sqrt6\,|m_l{=}1,\downarrow\rangle$, and the second-order shift is
\begin{equation}
-\frac{6\zeta^2}{4\Delta}=-\frac{3\zeta^2}{2\Delta}.
\end{equation}
For $\zeta=0.03$ eV and $\Delta=1.0$ eV this is $-0.0014$ eV. Diagonalising all ten d spin-orbitals confirms the shift and leaves the tetrahedral ground level fourfold degenerate, so the cone survives. Along $Q_\theta>0$, with the t$_2$ orbitals held unsplit, the depth falls by 0.3 per cent.

\textit{Mixing with t$_2$ orbitals.} Displacements along t$_2$ vibrations mix the e and t$_2$ orbitals and lower the corresponding force constants. With the couplings of the rescaled point-charge field and $\Delta=1.0$ eV, the reduction is up to 65 eV/nm$^2$, for a displacement that is mostly a motion of V against the ligands. This figure is a rough indication only: the point-charge field has its own e--t$_2$ splitting of 0.057 eV, far below the $\Delta$ used, so the couplings and the gap come from different descriptions. Whether the softening matters depends on the t$_2$ force constants, which are not computed here. Displacements along the e vibration keep the three twofold axes. Both e orbitals are even under all three rotations, while each t$_2$ orbital is odd under two of them, so no such mixing occurs and (\ref{main}) is not changed in this way. The program confirms this at first order for $|\theta\rangle$. Assumption (d), however, becomes a real condition. If the softening clearly exceeded the force constant for the same displacement, lower energies would lie outside the e plane. A slight excess is not enough, because on the circle the occupied state lies lower by $|F|\rho_0$, which widens the gap to unsplit t$_2$ orbitals and weakens the mixing.

\section{The model beside the real molecule}

The parameters are round values in the rough regime of VCl$_4$: a bond of about 0.21 nm and an e bending quantum of about 0.015 eV. The coupling is the least certain of them, and the depth depends on its square. With $K$ fixed, the point-charge value $|F|=2.56$ eV/nm would give $2.56^2/380=0.017$ eV instead of 0.0105 eV, and the value 1.35 eV/nm obtained with a shell radius of 0.05 nm would give 0.005 eV. The point-charge field does not fix $|F|$ for the real molecule, and the example gives the order of magnitude only. At 300 K the thermal energy $k_{\rm B}T=0.026$ eV is 2.5 times the model depth. For these parameters the picture of nuclei at rest fails: the lowering of the ground level is 1.45 times the static depth, and thermal motion spreads the molecule further over the surface. An energy of 0.0105 eV changes a Boltzmann factor at 300 K by $e^{0.0105/0.0259}=1.5$. This is not, however, the factor by which the coupling changes an equilibrium. At 300 K both sheets and a wide range of distortions are populated, and the partition function must include them all. For classical nuclei the coupling multiplies it by the average of $\cosh(|F|\rho/k_{\rm B}T)$ over the thermal distribution of the uncoupled vibration. For the example this is 2.08, and a sum over the vibronic levels gives the same value to this accuracy. At temperatures where $k_{\rm B}T$ is well below $\hbar\omega$ the levels themselves are needed.

\section*{Numbers as computed}
\begin{verbatim}
force constant K               190.0 eV/nm^2
linear coupling |F|            2.00 eV/nm
bond length                    0.214 nm
chlorine mass                  35.45 u
trough radius rho0             0.01053 nm
displacement of each Cl        0.00526 nm
depth F^2/(2K)                 0.01053 eV
depth F^2/(2K)                 84.9 cm^-1
depth, numerical minimum       0.01053 eV
radius, numerical minimum      0.01053 nm
vertical gap at trough         0.04211 eV
elastic energy at trough       0.01053 eV
electronic energy at trough    -0.02105 eV
tetrahedral angle              109.47 deg
Qt=+rho0: two angles           106.65 deg
Qt=+rho0: four angles          110.90 deg
Qt=-rho0: two angles           112.29 deg
Qt=-rho0: four angles          108.08 deg
loop overlap product           -0.921 (no unit)
vibrational quantum            0.01497 eV
depth / quantum                0.703 (no unit)
zero-point rms per component   0.00628 nm
vibronic ground level          -0.00032 eV
its lowering by the coupling   0.01529 eV
lowering / depth               1.452 (no unit)
same ratio, weak coupling      1.9987 (no unit)
first vibronic interval        0.00804 eV
temperature                    300 K
thermal energy kT              0.02585 eV
d-shell radius, point charges  0.070 nm
F from unit point charges      -2.557 eV/nm
warped trough, deepest         0.01076 eV
warped trough, shallowest      0.01024 eV
warping barrier                0.00052 eV
spin-orbit constant            0.030 eV
e-t2 orbital splitting         1.00 eV
spin-orbit shift of ground     -0.001369 eV
depth with spin-orbit          0.010498 eV
largest t2 softening           65.23 eV/nm^2
\end{verbatim}
